Zero-bias Andreev conductance of a noninteracting resonant level

**Result**

A single spin-degenerate level at energy ε, measured from the chemical potential of the superconductor, is coupled to a normal lead N and an s-wave superconducting lead S. Its zero-temperature, zero-bias conductance is

G = (4e²/h) [2Γ_N Γ_S / (4ε² + Γ_N² + Γ_S²)]². (1)

It satisfies G ≤ 4e²/h, with equality if and only if ε = 0 and Γ_N = Γ_S.

Here Γ_N and Γ_S are full widths at half maximum, Γ = 2π Σ_k t_k² δ(E − ξ_k), where t_k are the tunnelling amplitudes and Γ_S is defined with S in its normal state. A code that stores half widths γ = Γ/2 must use [2γ_Nγ_S/(ε² + γ_N² + γ_S²)]² instead.

The assumptions are: no Coulomb interaction on the level, no Zeeman splitting, wide flat bands, a hard gap Δ and phase-coherent transport. The ratio of the widths to Δ is arbitrary.

**Hamiltonian in electron–hole form**

Collect a spin-up electron and a spin-down hole in Ψ_d = (d↑, d↓†), and similarly Ψ_q = (c_q↑, c†_−q↓) in S. Let τ_x and τ_z be Pauli matrices in this space. Moving d↓ past d↓† changes the sign of the hole energy, so the level contributes ετ_z, up to a constant. In S the Hamiltonian is ξ_q τ_z + Δτ_x, with Δ real. Tunnelling with real amplitude s_q = s_−q becomes s_q τ_z for the same reason: d↓†c_−q↓ = −c_−q↓d↓†.

**Eliminating the superconductor**

The amplitudes on the level (ψ_d) and in S (ψ_q) obey

E ψ_q = (ξ_q τ_z + Δτ_x) ψ_q + s_q τ_z ψ_d.

Solving for ψ_q and inserting it in the equation for ψ_d gives the self-energy

Σ_S = Σ_q s_q² τ_z (E − ξ_q τ_z − Δτ_x)⁻¹ τ_z.

Since (ξτ_z + Δτ_x)² = ξ² + Δ², the inverse is (E + ξτ_z + Δτ_x)/(E² − ξ² − Δ²). The outer factors reverse the sign of τ_x, because τ_zτ_xτ_z = −τ_x. For a flat band Σ_q s_q² becomes (Γ_S/2π)∫dξ, and the term odd in ξ vanishes. With

∫dξ/(ξ² + Δ² − E²) = π/√(Δ² − E²), |E| < Δ,

the result is

Σ_S = −β(E − Δτ_x), β = Γ_S / [2√(Δ² − E²)]. (2)

At E = 0 this is (Γ_S/2)τ_x. The gap has dropped out: at zero energy the superconductor acts on the level as a pairing term of strength Γ_S/2, however large Γ_S/Δ may be.

**Normal lead and reflection amplitudes**

The combination of N states that couples to the level can be unfolded into one channel running from x < 0 (incoming) to x > 0 (outgoing) with speed v. The hole part has the same direction of travel, and the minus sign of its tunnelling amplitude can be absorbed in the hole amplitude of the lead. With a short contact of strength w at x = 0,

−iħv ∂ψ/∂x + w δ(x) ψ_d = Eψ.

Integration across the contact gives

ψ_out = ψ_in − i(w/ħv) ψ_d.

Within a short smeared contact ψ changes in proportion to the contact weight already passed. The weighted mean felt by the level is therefore (ψ_in + ψ_out)/2 = ψ_in − i(w/2ħv)ψ_d, and

(E − ετ_z − Σ_S) ψ_d = w ψ_in − i(w²/2ħv) ψ_d.

The density of channel states is 1/(2πħv), so Γ_N = w²/ħv. Hence ψ_d = w𝒢ψ_in with

𝒢⁻¹ = E − ετ_z − Σ_S + iΓ_N/2,

and the reflection matrix is

r = 1 − iΓ_N 𝒢. (3)

Define Z = E(1 + β) + iΓ_N/2 and b = βΔ. Then 𝒢⁻¹ = Z − ετ_z − bτ_x. Multiplying by Z + ετ_z + bτ_x gives the number D, because the cross terms cancel:

D = Z² − ε² − b², 𝒢 = (Z + ετ_z + bτ_x)/D.

An incoming electron leaves as a hole with probability

R_A(E) = Γ_N² b² / |D|². (4)

No quasiparticle escapes into S below the gap. Indeed 𝒢⁻¹ − (𝒢⁻¹)† = iΓ_N, so 𝒢 − 𝒢† = −iΓ_N 𝒢†𝒢, and

r†r = 1 − iΓ_N(𝒢 − 𝒢†) + Γ_N² 𝒢†𝒢 = 1.

**From reflection to current**

Raise the electron chemical potential of N by eV relative to S, with e > 0, and hold the level fixed relative to S. Incoming electrons have occupation f_e = f(E − eV). A spin-down hole at energy E is an empty electron state at −E, so its occupation is f_h = 1 − f(−E − eV) = f(E + eV).

The net spin-up electron flow per unit energy is 1/h times

f_e − (1 − R_A)f_e − R_A f_h = R_A(f_e − f_h).

The net hole flow is R_A(f_h − f_e). Holes carry the opposite charge, so this adds an equal contribution from spin-down electrons. One electron–hole sector, integrated over positive and negative E, therefore contains both spins:

I = (2e/h) ∫dE R_A(E) [f(E − eV) − f(E + eV)].

At zero temperature and eV < Δ the window is −eV < E < eV. Reversing E turns Z into −Z* and D into D*, so R_A is even. Differentiation gives

dI/dV = (2e²/h)[R_A(eV) + R_A(−eV)] = (4e²/h) R_A(eV). (5)

Set E = 0. Then b = Γ_S/2 and D = −(Γ_N² + Γ_S² + 4ε²)/4, so

R_A(0) = (Γ_N²Γ_S²/4) · 16/(4ε² + Γ_N² + Γ_S²)²,

which is the square in (1).

**Why the maximum requires equal widths**

The square root of R_A(0) obeys

1 − √R_A = [(Γ_N − Γ_S)² + 4ε²] / (Γ_N² + Γ_S² + 4ε²). (6)

Both terms in the numerator are nonnegative, and the sum vanishes only when each does. This proves the bound and the condition for equality.

Physically, reflection as a hole needs two processes to balance: conversion of electron to hole at rate set by Γ_S, and escape into N at rate set by Γ_N. If Γ_S is too small, the electron leaves before it is converted. If Γ_S is too large, the pairing moves the two resonances of the level too far from zero energy compared with their width.

Near the matched point the loss is quadratic. For ε = 0 and Γ_S = Γ_N(1 + η), (6) gives R_A ≈ 1 − η², so a 10% mismatch costs about 1%. For matched widths Γ,

R_A = 1/(1 + 2ε²/Γ²)²,

which has full width 0.91Γ in ε. The corresponding normal-state resonance, 1/(1 + ε²/Γ²), has full width 2Γ.

If the level is held off resonance, equal widths are no longer the best choice. Write A² = Γ_N² + 4ε² and vary Γ_S at fixed Γ_N and ε. The derivative of 2Γ_NΓ_S/(A² + Γ_S²) is proportional to A² − Γ_S², so the optimum is

Γ_S = √(Γ_N² + 4ε²), R_A = Γ_N²/(Γ_N² + 4ε²). (7)

**Comparison with the normal state**

With S normal, its self-energy is −iΓ_S/2 and the transmission at zero energy is

T = Γ_NΓ_S/[ε² + (Γ_N + Γ_S)²/4] = 4Γ_NΓ_S/[4ε² + (Γ_N + Γ_S)²].

Substitution gives

T/(2 − T) = 4Γ_NΓ_S / {2[4ε² + (Γ_N + Γ_S)²] − 4Γ_NΓ_S} = √R_A,

so G = (4e²/h)[T/(2 − T)]², whereas the normal conductance is G_n = (2e²/h)T. Superconductivity raises the conductance when 2T > (2 − T)², that is, when T > 3 − √5 ≈ 0.76. For Γ_S ≪ Γ_N on resonance, G ≈ 16(Γ_S/Γ_N)² e²/h while G_n ≈ 8(Γ_S/Γ_N) e²/h: the Andreev process pays for the weak contact twice.

**Finite bias and magnetic field: where the condition changes**

Put ε = 0, a = Γ_N/2 and z = E(1 + β). Expanding |D|² = (z² − a² − b²)² + 4a²z² and collecting powers of z² − b² gives

|D|² = 4a²b² + (z² − b² + a²)².

Thus R_A = 1 when z² = b² − a². Using β²(Δ² − E²) = Γ_S²/4, this condition becomes

E²[1 + Γ_S/√(Δ² − E²)] = (Γ_S² − Γ_N²)/4. (8)

The left side rises from zero without limit as E goes from 0 to Δ. There is consequently one positive solution for Γ_S > Γ_N and none for Γ_S < Γ_N. A differential conductance of 4e²/h at finite bias is therefore not evidence of equal widths.

A Zeeman energy ±B on the level (spin up +B, spin down −B) adds B times the unit matrix to its electron–hole Hamiltonian. At zero bias it replaces z by −B, with b = Γ_S/2. For ε = 0 and Γ_S > Γ_N the conductance then reaches 4e²/h at B² = (Γ_S² − Γ_N²)/4; for Γ_S < Γ_N it is largest at B = 0 and stays below 4e²/h. Equal widths are thus required at zero bias only if B = 0. This neglects the action of the field on S. If S has the same Zeeman energy as the level, the condition is (8) with E replaced by B: for Γ_N = 0.100 meV and Γ_S = Δ = 0.200 meV the peak moves from B = 0.087 meV to 0.0605 meV. Orbital suppression of the gap and spin–orbit coupling are not included.

**Worked example**

Take Γ_N = 0.100 meV and Δ = 0.200 meV. These are rough values for an open, gated semiconductor nanowire dot with a gold normal lead. On resonance at zero bias, in units of e²/h:

Γ_S = 0.025 meV: G = 0.886, G_n = 1.280
Γ_S = 0.050 meV: G = 2.560, G_n = 1.778
Γ_S = 0.100 meV: G = 4.000, G_n = 2.000
Γ_S = 0.200 meV: G = 2.560, G_n = 1.778
Γ_S = 0.400 meV: G = 0.886, G_n = 1.280

For Γ_S = 0.050 meV the arithmetic is 4[2(0.100)(0.050)/(0.0100 + 0.0025)]² = 4(0.8)² = 2.56. The maximum is 4e²/h = 154.96 µS. The table is symmetric under Γ_S/Γ_N → Γ_N/Γ_S, so the zero-bias height on resonance cannot show which contact is stronger.

Now detune the level by ε = 0.050 meV. Equal widths give 1.778 e²/h. Equation (7) puts the best Γ_S at √(0.0100 + 0.0100) = 0.141 meV, where G = 2.000 e²/h.

Returning to ε = 0 with Γ_S = 0.200 meV, the conductance is 2.560 e²/h at zero bias but reaches 4.000 e²/h at 0.0605 mV, the solution of (8). This assumes that the bias does not move the level. In a real dot the bias shifts it capacitively: with ε = αeV the peak is only about 3.6 e²/h for α = 0.3 and 3.0 e²/h for α = 0.5.

**Effects left out, sized at the matched point**

Each estimate below changes one thing and holds Γ_N = Γ_S = 0.100 meV and the level energy, including any mean-field shift from charging, at zero.

*Temperature.* At 100 mK, kT = 0.0086 meV. Averaging R_A(E) over the thermal window gives 3.937 e²/h, a loss of 1.6%. The loss is small because, at equal widths, R_A departs from one as E⁴: z² − b² + a² then equals E²(1 + 2β).

*Soft gap.* Replace E by E + iγ in (2), with γ = 0.004 meV. The superconductor then absorbs some quasiparticles, and the conductance becomes (2e²/h)(1 − |r_ee|² + |r_he|²), where r_ee and r_he are the electron and hole elements of r. It equals 3.922 e²/h, a loss of 2.0%.

*A neighbouring level.* Put a second level at δ = 1.00 meV, with equal widths Γ and the opposite relative sign of its two tunnelling amplitudes. The two contact matrices add to a multiple of the unit matrix, and the normal transmission is T = δ²/(δ² + Γ²) = 0.990. Then 4[T/(2 − T)]² = 3.845 e²/h, a loss of 3.9%; the relation between T and G was tested for this two-level case. This loss arises because the level is held at zero while the neighbour shifts the resonance. If a gate moves both levels by x, the level Green function stays diagonal and

T = Γ²|1/(−x + iΓ) − 1/(−x − δ + iΓ)|² = Γ²δ²/{Γ²δ² + [x(x + δ) + Γ²]²},

which returns to one at x ≈ −Γ²/δ = −0.010 meV. Retuning the gate therefore restores 4e²/h when the neighbour has equal widths; with unequal widths the recovery is incomplete (3.987 e²/h for 0.40 and 0.02 meV). The 3.9% also depends on having a neighbour on one side only: an identical level at −δ cancels the shift and the loss vanishes, and one at −1.5 meV leaves 0.4%.

*Band shape.* A free-electron estimate for gold, with a rough cell edge of 0.41 nm, gives a Fermi energy of about 5.5 eV. A density of states proportional to the square root of energy changes Γ_N by a relative 1.8 × 10⁻⁵ over the gap. This excludes any energy dependence of the tunnel barrier or of the semiconductor segment.

*Charging.* A capacitance of 2.0 fF gives U = e²/C = 0.080 meV. In Hartree–Fock–Bogoliubov mean field, with the gate retuned to half filling, repulsion adds U⟨d↓d↑⟩ to the off-diagonal energy. Write ⟨d↓d↑⟩ = −p. Integrating the off-diagonal element of 𝒢 along the imaginary energy axis gives, at zero temperature,

p = (1/π) ∫₀^∞ dω b_ω / {[ω(1 + β_ω) + Γ_N/2]² + b_ω²},

where β_ω = Γ_S/[2√(Δ² + ω²)] and b_ω = β_ωΔ − Up. The minus sign in b_ω means that repulsion weakens the induced pairing. The self-consistent solution is p = 0.138. At zero energy Γ_S is replaced by

Γ_S − 2Up = 0.100 − 2(0.0801)(0.1377) = 0.078 meV,

and (1) gives 3.76 e²/h, a loss of 6%. Within this mean field, and with the gate still at half filling, the maximum returns when the bare Γ_S is raised to 0.125 meV. In this approximation it is the effective Γ_S, not the bare one, that must match Γ_N.

**Use for real devices**

Charging is the largest of the effects sized here, and the chosen capacitance is favourable. In a nanowire, 2 fF together with a level spacing near 1 meV needs a thin high-permittivity gate wrapped around the wire. A rough estimate for an InAs wire on a 300 nm SiO₂ back gate, counting the gate capacitance only, gives U of a few meV at that spacing. A capacitance of 0.16 fF would instead give U = 1.0 meV, ten times each width. Coulomb blockade or Kondo correlations then govern the conductance, and neither (1) nor the mean-field correction should be used to extract widths. Even in the example U/(Γ_N + Γ_S) = 0.40, so the 6% shift is an estimate without correlations, not an error bound. Adding the self-energy of second order in U lowers the effective Γ_S from 0.078 to 0.074 meV, raises the loss to about 8.5% (3.66 e²/h) and moves the bare Γ_S that restores the maximum from 0.125 to about 0.129 meV.

For a strongly screened, open dot without magnetic field, a practical procedure is to tune ε to the conductance maximum first and then adjust one barrier at fixed ε. The level must be recentred after each barrier change, since a gate that changes a width may also shift ε. The maximum found this way marks equal bare widths only approximately: in the example, thermal averaging and mean-field charging each favour a Γ_S somewhat larger than Γ_N. A maximum below 4e²/h does not by itself establish unequal widths, because temperature, a soft gap and charging each lower the matched value even when the level is centred. The estimates above give about 2% for each of the first two and 6% for charging in mean field; correlations can change the last figure noticeably.

**Numerical tests**

The derivation was tested against wave matching on a lattice with Δ = 0.002 in units of the hopping energy. With Γ_N equal to 10 and 0.1 times Δ, and several width ratios and detunings, the largest difference in R_A was 5.8 × 10⁻⁴. A search for the best Γ_S/Γ_N gave 1.0010 on resonance and 1.4156 at ε = Γ_N/2, against 1 and √2 from (7). The 0.1% excess is comparable with Δ divided by twice the hopping, which suggests a finite-band effect.

The factor of four in (5) rests on the counting of charge and spin. To test it, the current through a finite lattice was evolved in time after the leads were connected, with Γ_N = 0.32, Γ_S = 0.50, Δ = 0.50 and a bias near 0.2, all in hopping units. Its time average was 1.0005 times the current formula evaluated with lattice reflection probabilities.

The pair amplitude at U = 0 was compared with diagonalization of closed chains. The ratio to the integral was 1.139 for 250 normal sites and 1.065 for 500; removing the leading error in inverse length gave 0.990. The numerical output lists these values with those of the example.

Numbers as computed

```
conductance quantum e^2/h = 38.740 uS
maximum 4e^2/h = 154.96 uS
normal width gN = 0.100 meV
gap = 0.200 meV
on resonance, zero bias (G_A Andreev, G_n normal state):
 gS=0.025 meV: G_A=0.8858, G_n=1.2800 e^2/h
 gS=0.050 meV: G_A=2.5600, G_n=1.7778 e^2/h
 gS=0.100 meV: G_A=4.0000, G_n=2.0000 e^2/h
 gS=0.200 meV: G_A=2.5600, G_n=1.7778 e^2/h
 gS=0.400 meV: G_A=0.8858, G_n=1.2800 e^2/h
detuning eps = 0.050 meV
G_A detuned, gS=gN: 1.7778 e^2/h
best gS when detuned = 0.1414 meV
G_A there = 2.0000 e^2/h
finite-bias peak, gS=0.20 meV: at 0.0605 mV
dI/dV at that peak = 4.0000 e^2/h
neglected effects at gS=gN, eps=0:
 temperature = 100 mK, kT = 0.00862 meV
 G with thermal smearing = 3.9366 e^2/h
 gap broadening = 0.0040 meV
 G with broadened gap = 3.9216 e^2/h
 next level at 1.00 meV, opposite parity
 G with next level = 3.8447 e^2/h
 gold cell edge (rough) = 0.41 nm
 gold free-electron Fermi energy = 5.47 eV
 relative change of gN over the gap = 1.8e-05
 dot capacitance = 2.0 fF
 charging energy U = 0.0801 meV
 U/(gN+gS) = 0.401
 mean-field pair amplitude = 0.1377
 effective gS with U = 0.0779 meV
 G with U (mean field) = 3.7615 e^2/h
 bare gS restoring maximum = 0.1251 meV
checks:
 largest lattice-formula gap in R_A = 5.8e-04
 lattice optimum gS/gN, eps=0: 1.0010
 lattice optimum gS/gN, eps=gN/2: 1.4156
 time-evolved/formula current = 1.0005
closed-chain/integral pair amplitude:
 250 normal sites: 1.1394
 500 normal sites: 1.0650
 extrapolated: 0.9902
```
